# Orbital current, magnetic moment and nuclear-site field in hydrogen 2p: test program

```python
# Hydrogenic atom, fixed nucleus of charge Z, non-relativistic, Hartree atomic units.
# psi = R_nl Y_lm, rho = |psi|^2, j = Im(psi* grad psi), charge current J = -j,
# s = r sin(theta), alpha = fine-structure constant (mu0/4pi = alpha^2, mu_B = 1/2).
# Under test:  j = m rho/s phi_hat;  mu = (1/2) int r x J = -m/2 z_hat;
#   B(0) = -alpha^2 m <r^-3> z_hat;  for 2p, m=1: <r^-3> = Z^3/24, current 1/(16 pi),
#   axial field B(z) = -(alpha^2/24)[gamma(5,z)/z^3 + (1+z)exp(-z)],
#   spin field at the nucleus (m_s=+1/2) = alpha^2 (g/4)(2/5)/24.
# Fields are held as B/alpha^2 until converted to tesla.
import numpy as np, sympy as sp
from math import factorial as fac, pi, exp, sqrt
from scipy import constants as C
from scipy.special import eval_genlaguerre, lpmv, gammainc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from numpy.polynomial.legendre import leggauss

pc = lambda k: C.physical_constants[k][0]
a0, muB, g_e = pc('Bohr radius'), pc('Bohr magneton'), abs(pc('electron g factor'))
B_au, I_au = pc('atomic unit of mag. flux density'), pc('atomic unit of current')
mu_au = C.e*C.hbar/C.m_e
tesla = C.mu_0/(4*pi)*mu_au/a0**3          # tesla per unit of B/alpha^2
assert abs(tesla/(C.alpha**2*B_au) - 1) < 1e-8
assert abs(mu_au/(2*muB) - 1) < 1e-8

# ---- symbolic Cartesian checks for 2p, m = 1, at exact rational points
x, y, z = sp.symbols('x y z', real=True)
rs = sp.sqrt(x**2 + y**2 + z**2)
rad = sp.exp(-rs/2)/(8*sp.sqrt(sp.pi))
ps, pcj = -(x + sp.I*y)*rad, -(x - sp.I*y)*rad
lap = sum(sp.diff(ps, v, 2) for v in (x, y, z))
js = [(pcj*sp.diff(ps, v) - ps*sp.diff(pcj, v))/(2*sp.I) for v in (x, y, z)]
jf = [-y*sp.exp(-rs)/(64*sp.pi), x*sp.exp(-rs)/(64*sp.pi), 0]
resid = [-lap/2 - ps/rs + ps/8, sum(sp.diff(a, v) for a, v in zip(js, (x, y, z)))]
resid += [a - b for a, b in zip(js, jf)]
for p in [(1, 2, 2), (sp.Rational(-1, 3), sp.Rational(5, 7), 3), (4, -1, sp.Rational(-1, 2))]:
    for e_ in resid:
        assert abs(complex(sp.N(e_.subs(dict(zip((x, y, z), p))), 40))) < 1e-25

# ---- general states from Laguerre and Legendre functions
def R(n, l, Z, r):
    q = 2*Z*r/n
    N = sqrt((2*Z/n)**3*fac(n - l - 1)/(2*n*fac(n + l)))
    return N*np.exp(-q/2)*q**l*eval_genlaguerre(n - l - 1, 2*l + 1, q)

def state(n, l, m, Z):
    k = abs(m)
    N = sqrt((2*l + 1)/(4*pi)*fac(l - k)/fac(l + k))*((-1)**k if m < 0 else 1)
    def psi(P):
        r = np.sqrt((P**2).sum(0))
        return R(n, l, Z, r)*N*lpmv(k, l, P[2]/r)*np.exp(1j*m*np.arctan2(P[1], P[0]))
    return psi

def psi_grad(psi, P):                       # psi* grad psi by central differences
    r = np.sqrt((P**2).sum(0)); h = 1e-4*r/(1 + r); out = []
    for k in range(3):
        D = np.zeros_like(P); D[k] = h
        out.append((psi(P + D) - psi(P - D))/(2*h))
    return np.conj(psi(P))*np.array(out)

def grid(rmax):
    t, w = leggauss(110); r, wr = rmax*(t + 1)/2, rmax*w/2
    c, wc = leggauss(12); f = 2*pi*(np.arange(12) + 0.3)/12
    r3, c3, f3 = np.meshgrid(r, c, f, indexing='ij'); s3 = r3*np.sqrt(1 - c3**2)
    W = (wr*r**2)[:, None, None]*wc[None, :, None]*np.full(12, 2*pi/12)
    P = np.array([s3*np.cos(f3), s3*np.sin(f3), r3*c3])
    return P.reshape(3, -1), W.ravel(), r3.ravel()

moment = lambda J, P, W: 0.5*(np.cross(P, J, axis=0)*W).sum(1)
biot0 = lambda J, P, W, r: (np.cross(J, -P, axis=0)*W/r**3).sum(1)

res = {}
for n, l, m, Z in [(2,1,1,1), (2,1,-1,1), (2,1,0,1), (3,2,2,1), (3,2,1,1), (4,3,-2,1), (2,1,1,2)]:
    psi = state(n, l, m, Z); P, W, r = grid(40*n/Z)
    rho = abs(psi(P))**2; j = psi_grad(psi, P).imag
    assert abs((rho*W).sum() - 1) < 1e-10
    jform = m*rho/(P[0]**2 + P[1]**2)*np.array([-P[1], P[0], 0*r])
    assert abs(j - jform).max() < 1e-6*max(abs(jform).max(), 1e-6)   # difference error ~h^2
    mu, B = moment(-j, P, W), biot0(-j, P, W, r)
    rm3 = quad(lambda t: R(n, l, Z, t)**2/t, 0, np.inf, epsabs=1e-13)[0]
    assert abs(mu - [0, 0, -m/2]).max() < 1e-6
    assert abs(B - [0, 0, -m*rm3]).max() < 1e-6*rm3
    res[n, l, m, Z] = (mu[2], B[2], rm3)
mu_z, B0, rm3 = res[2, 1, 1, 1]
assert abs(rm3 - 1/24) < 1e-11 and abs(res[2, 1, 1, 2][1]/B0 - 8) < 1e-5

p1 = state(2, 1, 1, 1); P, W, r = grid(80.0)
assert abs(p1(P) + (P[0] + 1j*P[1])*np.exp(-r/2)/(8*sqrt(pi))).max() < 1e-13
px = lambda Q: (state(2, 1, -1, 1)(Q) - p1(Q))/sqrt(2)
assert abs((abs(px(P))**2*W).sum() - 1) < 1e-10 and abs(psi_grad(px, P).imag).max() < 1e-10
rho = abs(p1(P))**2
r_mean, cos2 = (rho*W*r).sum(), (rho*W*(P[2]/r)**2).sum()
assert abs(r_mean - 5) < 1e-9 and abs(cos2 - 0.2) < 1e-10

# peaks of current and density in the plane theta = pi/2
onx = lambda t: np.array([[t], [0.0], [0.0]])
jy = lambda t: psi_grad(p1, onx(t)).imag[1, 0]
dens = lambda t: abs(p1(onx(t))[0])**2
r_j = minimize_scalar(lambda t: -jy(t), bounds=(0.1, 8), method='bounded').x
r_rho = minimize_scalar(lambda t: -dens(t), bounds=(0.1, 8), method='bounded').x
assert abs(r_j - 1) < 1e-3 and abs(r_rho - 2) < 1e-3
assert abs(jy(r_j)*64*pi*exp(1) - 1) < 1e-5 and abs(jy(1.0)/dens(1.0) - 1) < 1e-6

# shares from r < 2
P2, W2, r2 = grid(2.0)
share_B = biot0(-psi_grad(p1, P2).imag, P2, W2, r2)[2]/B0
share_P = (abs(p1(P2))**2*W2).sum()
assert abs(share_B - (1 - 3*exp(-2))) < 1e-6 and abs(share_P - (1 - 7*exp(-2))) < 1e-10

# spin field from the magnetization current curl(M), M = -(g/4) rho z_hat
gM = -(g_e/4)*2*psi_grad(p1, P).real
Js = np.array([gM[1], -gM[0], 0*r])
Bs = biot0(Js, P, W, r)
assert abs(moment(Js, P, W)[2] + g_e/4) < 1e-6
assert abs(Bs - [0, 0, (g_e/4)*0.4/24]).max() < 1e-8

# ---- ring sums in cylindrical coordinates (s, z), graded Gauss panels
gt, gw = leggauss(12); geo = 2.0**np.arange(-20, 7)
def panels(e):
    e = np.unique(e); a, b = e[:-1, None], e[1:, None]
    return ((a + b)/2 + (b - a)/2*gt).ravel(), ((b - a)/2*gw).ravel()
def rings(z0):
    s, ws = panels(np.r_[0, geo])
    zz, wz = panels(np.clip(np.r_[0, geo, -geo, z0, z0 + geo, z0 - geo], -64, 64))
    S, Zc = s[:, None], zz[None, :]
    dI = -S*np.exp(-np.sqrt(S**2 + Zc**2))/(64*pi)*ws[:, None]*wz
    return dI.sum(), (pi*S**2*dI).sum(), (dI*2*pi*S**2/(S**2 + (Zc - z0)**2)**1.5).sum()
I_tot, mu_ring, B_ring = rings(0.0)
assert abs(I_tot + 1/(16*pi)) < 1e-9 and abs(mu_ring + 0.5) < 1e-7 and abs(B_ring + 1/24) < 1e-9
for rr, zz in [(0.7, 2.0), (3.0, 1.1)]:
    k = 0.75*quad(lambda c: (1 - c*c)*(rr*rr + zz*zz - 2*rr*zz*c)**-1.5, -1, 1)[0]
    assert abs(k*max(rr, zz)**3 - 1) < 1e-9
axial = lambda t: -(24*gammainc(5, t)/t**3 + (1 + t)*exp(-t))/24
Bz = {t: rings(t)[2] for t in (0.01, 1.0, 2.0, 5.0, 40.0)}
for t, v in Bz.items():
    assert abs(v/axial(t) - 1) < 1e-6
curv = (1 - Bz[0.01]/B_ring)/0.01**2
assert abs(curv - 0.3) < 4e-3               # next term is about z/6 = 2e-3
assert abs(Bz[40.0]*40**3/2 + 0.5) < 1e-6
assert abs(B0*tesla + 0.52) < 0.005

rp = pc('proton rms charge radius')/a0
B_one = -1/r_mean**3                        # ring of radius <r>, moment -1/2: 2 mu/r^3
for label, val, unit in [
    ('a0', a0, 'm'), ('mu_B', muB, 'J/T'), ('alpha^2', C.alpha**2, ''), ('|g_e|', g_e, ''),
    ('m_e/m_p', C.m_e/C.m_p, ''), ('field unit hbar/(e a0^2)', B_au, 'T'),
    ('current unit', I_au, 'A'), ('2 (mu0/4pi) mu_B/a0^3', tesla, 'T'),
    ('radius of peak j', round(r_j, 3), 'bohr'), ('radius of peak rho', round(r_rho, 3), 'bohr'),
    ('peak j', jy(r_j), 'a.u.'), ('peak |J|', jy(r_j)*I_au/a0**2, 'A/m^2'),
    ('flow speed at s = 1 bohr', jy(1.0)/dens(1.0)*pc('atomic unit of velocity'), 'm/s'),
    ('charge current along phi', I_tot, 'a.u.'), ('charge current along phi', I_tot*I_au*1e3, 'mA'),
    ('mu_z', mu_z, 'a.u.'), ('mu_z', mu_z*mu_au, 'J/T'), ('mu_z/mu_B', mu_z*mu_au/muB, ''),
    ('<r^-3>', rm3, 'bohr^-3'), ('<r>', r_mean, 'bohr'), ('<r>^-3', r_mean**-3, 'bohr^-3'),
    ('B_z(0) orbital', B0*C.alpha**2, 'a.u.'), ('B_z(0) orbital', B0*tesla, 'T'),
    ('B_z(0) m = -1', res[2, 1, -1, 1][1]*tesla, 'T'), ('B_z(0) He+ 2p m = 1', res[2, 1, 1, 2][1]*tesla, 'T'),
    ('share of B(0) from r < 2', share_B, ''), ('probability of r < 2', share_P, ''),
    ('single ring at <r>', B_one*tesla, 'T'), ('true/ring ratio', B0/B_one, ''),
    ('B_z(z = 1 bohr)', Bz[1.0]*tesla, 'T'), ('B_z(z = 2 bohr)', Bz[2.0]*tesla, 'T'),
    ('B_z(z = 5 bohr)', Bz[5.0]*tesla, 'T'), ('B_z(z = 40 bohr)', Bz[40.0]*tesla, 'T'),
    ('moment from far field at 40 bohr', Bz[40.0]*40**3/2, 'a.u.'),
    ('(1 - B(z)/B(0))/z^2 at z = 0.01', curv, 'bohr^-2'),
    ('proton radius', rp, 'bohr'), ('0.3 r_p^2', 0.3*rp**2, ''),
    ('<cos^2 theta>', cos2, ''), ('B_z(0) spin, m_s = +1/2', Bs[2]*tesla, 'T'),
    ('spin/orbital ratio', Bs[2]/B0, ''), ('B_z(0) orbital + spin', (B0 + Bs[2])*tesla, 'T')]:
    print(f'{label} = {val:.5g} {unit}'.rstrip())
print('tests ok')
```

Output:

```
a0 = 5.2918e-11 m
mu_B = 9.274e-24 J/T
alpha^2 = 5.3251e-05
|g_e| = 2.0023
m_e/m_p = 0.00054462
field unit hbar/(e a0^2) = 2.3505e+05 T
current unit = 0.0066236 A
2 (mu0/4pi) mu_B/a0^3 = 12.517 T
radius of peak j = 1 bohr
radius of peak rho = 2 bohr
peak j = 0.0018297 a.u.
peak |J| = 4.3278e+15 A/m^2
flow speed at s = 1 bohr = 2.1877e+06 m/s
charge current along phi = -0.019894 a.u.
charge current along phi = -0.13177 mA
mu_z = -0.5 a.u.
mu_z = -9.274e-24 J/T
mu_z/mu_B = -1
<r^-3> = 0.041667 bohr^-3
<r> = 5 bohr
<r>^-3 = 0.008 bohr^-3
B_z(0) orbital = -2.2188e-06 a.u.
B_z(0) orbital = -0.52153 T
B_z(0) m = -1 = 0.52153 T
B_z(0) He+ 2p m = 1 = -4.1723 T
share of B(0) from r < 2 = 0.59399
probability of r < 2 = 0.052653
single ring at <r> = -0.10013 T
true/ring ratio = 5.2083
B_z(z = 1 bohr) = -0.42953 T
B_z(z = 2 bohr) = -0.29413 T
B_z(z = 5 bohr) = -0.07711 T
B_z(z = 40 bohr) = -0.00019558 T
moment from far field at 40 bohr = -0.5 a.u.
(1 - B(z)/B(0))/z^2 at z = 0.01 = 0.29834 bohr^-2
proton radius = 1.5888e-05 bohr
0.3 r_p^2 = 7.5727e-11
<cos^2 theta> = 0.2
B_z(0) spin, m_s = +1/2 = 0.10443 T
spin/orbital ratio = -0.20023
B_z(0) orbital + spin = -0.41711 T
tests ok
```
